**Which sublattice scatters electrons from Gamma to X in zincblende**

At X each longitudinal phonon moves one sublattice: cation motion couples the Gamma1 conduction state to an X1 valley, and anion motion couples it to an X3 valley (labels for an anion at the origin). The allowed phonon is LA or LO according to the order of K_s/M_s, where K_s is the longitudinal stiffness and M_s the mass of sublattice s. The program diagonalizes a plane-wave pseudopotential model and builds the phonon matrix from an explicit sum over springs. It asserts the symmetry characters, the vanishing and non-vanishing couplings, the agreement of the displacement potential with finite displacements in a doubled cell, and the single-sublattice motion. It also asserts the allowed branch in four lattice cases and the quadratic onset of the forbidden-to-allowed ratio of squared couplings with delta, the distance from X in units of 2π/a. The output shows that exchanging masses of 70 and 30 u switches the allowed phonon between LA and LO, and that stiffer anion-anion springs can reverse the mass rule when the masses are nearly equal. With the initial electron held at Gamma and the final states averaged thermally along the axis at 300 K, the forbidden-to-allowed ratio runs from 0.005 to 0.81 in the four cases. These ratios do not describe energy-conserving scattering: the lower X state lies 0.534 eV above Gamma1, far more than a phonon energy, so a real transition starts from a state away from Gamma, where the rule is no longer exact in general and the other longitudinal branch can dominate.

## Verification by program

```python
"""Gamma-to-X electron scattering by longitudinal phonons in a zincblende model.
Result under test: at X each longitudinal mode moves one sublattice only.
An X1 state (anion at origin) is reached from Gamma1 by cation motion only,
an X3 state by anion motion only.  Whether that motion is LA or LO follows from
K_s/M_s (K_s: longitudinal stiffness, M_s: mass of sublattice s).
Index s: 0 = anion at (0,0,0), 1 = cation at (1,1,1)a/4.
Wavevectors are in units of 2 pi/a, positions in units of a, energies in hartree;
spring constants are in eV/angstrom^2.  delta: distance from X in units of 2 pi/a.
The parameters are round model values in the rough regime of gallium arsenide.
"""
from itertools import product
import numpy as np
from scipy import constants as sc

HARTREE = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e10
MASS_U = sc.atomic_mass / sc.m_e
TEMPERATURE = 300.0
KT = sc.k * TEMPERATURE / sc.e / HARTREE
LATTICE = 5.6
UNIT_K = 2 * np.pi / (LATTICE / BOHR)
TAU = np.array([[0.0, 0.0, 0.0], [0.25, 0.25, 0.25]])
GAMMA = np.zeros(3)
XPOINT = np.array([0.0, 0.0, 1.0])
FORCE = HARTREE / BOHR            # hartree/bohr to eV/angstrom
ALPHA, BETA, FAR = 3.0, 2.0, 0.05  # anion-cation springs, eV/angstrom^2


# ---------------- electrons: plane waves in a model pseudopotential ----------
def atom_potential(s, x):
    """Fourier component of one atom per cell volume; x = squared wavevector."""
    mean = 0.012 * (x - 7.8) / (np.exp(x - 10.5) + 1)
    return mean + (s - 0.5) * 0.08 * np.exp(-0.25 * x)


def waves(center, cutoff):
    G = np.array([g for g in product(range(-8, 9), repeat=3)
                  if g[0] % 2 == g[1] % 2 == g[2] % 2], dtype=float)
    return G[((G + center) ** 2).sum(1) < cutoff]


def bands(k, G):
    diff = G[:, None] - G[None]
    x = (diff ** 2).sum(-1)
    H = sum(atom_potential(s, x) * np.exp(-2j * np.pi * diff @ TAU[s])
            for s in (0, 1))
    H = H + np.diag(0.5 * UNIT_K ** 2 * ((k + G) ** 2).sum(1))
    return np.linalg.eigh(H)


def displacement_potential(s, k, G, G0, axis=2):
    """Matrix of dV/du for u_s(r) = u exp(i k.r), from Gamma waves to k waves."""
    dG = G[:, None] - G0[None]
    p = dG + k
    return (-1j * UNIT_K * p[..., axis] * atom_potential(s, (p ** 2).sum(-1))
            * np.exp(-2j * np.pi * dG @ TAU[s]))


def character(c, k, G, R):
    K = np.rint(G + k).astype(int)
    place = {tuple(v): i for i, v in enumerate(K)}
    moved = np.zeros_like(c)
    for v, amplitude in zip(K, c):
        moved[place[tuple(R @ v)]] = amplitude
    return np.vdot(c, moved).real


S4 = np.array([[0, 1, 0], [-1, 0, 0], [0, 0, -1]])
C2X = np.diag([1, -1, -1])


def electron_run(cutoff):
    G0, GX = waves(GAMMA, cutoff), waves(XPOINT, cutoff)
    e0, c0 = bands(GAMMA, G0)
    eX, cX = bands(XPOINT, GX)
    D = np.array([[[abs(cX[:, b].conj()
                        @ displacement_potential(s, XPOINT, GX, G0, ax)
                        @ c0[:, 4]) * FORCE for ax in range(3)]
                   for s in (0, 1)] for b in (4, 5)])
    return G0, GX, e0, c0, eX, cX, D


G0, GX, e0, c0, eX, cX, D = electron_run(40)
coarse = electron_run(28)
gamma_state = c0[:, 4]
assert min(e0[4] - e0[3], e0[5] - e0[4]) > 1e-3
for R in (S4, C2X):
    assert abs(character(gamma_state, GAMMA, G0, R) - 1) < 1e-7
chars = np.array([[character(cX[:, b], XPOINT, GX, R) for R in (S4, C2X)]
                  for b in (4, 5)])
assert np.allclose(chars[0], 1, atol=1e-7)     # lower valley: X1
assert np.allclose(chars[1], -1, atol=1e-7)    # upper valley: X3

# Displacement potential against finite displacements in a doubled cell.
p = GX[:, None] - G0[None] + XPOINT
for s in (0, 1):
    def doubled_cell(u):
        total = 0
        for cell, sign in (((0, 0, 0), 1), ((0, 0.5, 0.5), -1)):
            total = total + 0.5 * np.exp(
                -2j * np.pi * p @ (np.array(cell) + TAU[s])
                - 1j * UNIT_K * p[..., 2] * sign * u)
        return total * atom_potential(s, (p ** 2).sum(-1))
    h = 1e-4
    numeric = (doubled_cell(h) - doubled_cell(-h)) / (2 * h)
    numeric = numeric * np.exp(2j * np.pi * XPOINT @ TAU[s])
    assert np.allclose(numeric, displacement_potential(s, XPOINT, GX, G0),
                       atol=1e-7)

# Selection rule from the computed matrix elements.
assert D[0, 0, 2] < 1e-6 and D[0, 1, 2] > 0.1
assert D[1, 1, 2] < 1e-6 and D[1, 0, 2] > 0.1
assert D[:, :, :2].max() < 1e-6                # transverse motion excluded
shift_D = abs(D[0, 1, 2] - coarse[6][0, 1, 2])
assert shift_D < 0.05 * D[0, 1, 2]


def site_values(c, s):
    phase = c * np.exp(2j * np.pi * (GX + XPOINT) @ TAU[s])
    slope = 1j * UNIT_K * (GX + XPOINT)[:, 2] * phase
    return abs(phase.sum()), abs(slope.sum()) / BOHR


sites = np.array([site_values(cX[:, 4], s) for s in (0, 1)])
assert sites[0, 0] > 0.05 and sites[0, 1] < 1e-6   # s-like on the anion
assert sites[1, 0] < 1e-6 and sites[1, 1] > 0.05   # p_z-like on the cation

# Symmetry of the two displacement patterns, acting on the layers themselves.
pattern = []
for s in (0, 1):
    z = TAU[s, 2] + 0.5 * np.arange(-4, 5)
    before = np.cos(2 * np.pi * (-z - TAU[s, 2]))
    after = -np.cos(2 * np.pi * (z - TAU[s, 2]))
    ratio = after / before
    assert np.allclose(ratio, ratio[0])
    pattern.append(ratio[0])
assert np.allclose(pattern, [-1, 1])

# With spin: number of invariant couplings of X6 to X6 for each phonon type.
group = []
for order in ((0, 1, 2), (1, 0, 2)):
    for signs in product((-1, 1), repeat=3):
        if np.prod(signs) == 1:
            group.append(np.diag(signs) @ np.eye(3)[list(order)])
spin_count = np.zeros(3)
for R in group:
    proper = R * np.linalg.det(R)
    spinor_squared = 1 + np.trace(proper)
    spin_count += spinor_squared * np.array(
        [1, R[2, 2], R[0, 0] + R[1, 1]]) / len(group)
assert np.allclose(spin_count, [1, 0, 1])


# ---------------- phonons: explicit sum over springs -------------------------
def force_matrix(q, kappa):
    F4 = np.zeros((2, 3, 2, 3), complex)
    for t in product((-3, -1, 1, 3), repeat=3):
        d = np.array(t)
        if sum(t) % 4 != 3 or d @ d not in (3, 11):
            continue
        outer = np.outer(d, d)
        if d @ d == 3:
            F = ALPHA * np.eye(3) + BETA * (outer - np.eye(3))
        else:
            F = FAR * outer / 11
        phase = np.exp(2j * np.pi * q @ d / 4)
        F4[0, :, 0] += F
        F4[1, :, 1] += F
        F4[0, :, 1] -= F * phase
        F4[1, :, 0] -= F * np.conj(phase)
    for t in product((-1, 0, 1), repeat=3):
        d = np.array(t)
        if d @ d == 2:
            for s in (0, 1):
                F4[s, :, s] += (kappa[s] * np.outer(d, d) / 2
                                * (1 - np.exp(1j * np.pi * q @ d)))
    return F4


def longitudinal(q, masses, kappa):
    F4 = force_matrix(q, kappa)
    assert abs(F4[:, 2, :, :2]).max() < 1e-10
    M = np.array(masses) * MASS_U
    block = F4[:, 2, :, 2] * BOHR ** 2 / HARTREE
    w2, vec = np.linalg.eigh(block / np.sqrt(np.outer(M, M)))
    return np.sqrt(w2), vec, M


def occupation(w):
    return 1 / np.expm1(w / KT)


def strengths(q, masses, kappa, elements):
    """Emission plus absorption coupling squared per cell, for LA and LO."""
    w, vec, M = longitudinal(q, masses, kappa)
    g = (elements / np.sqrt(M)) @ vec
    return abs(g) ** 2 * (2 * occupation(w) + 1) / (2 * w)


def electron_elements(delta):
    k = np.array([0, 0, 1 - delta])
    e, c = bands(k, GX)
    m = np.array([c[:, 4].conj() @ displacement_potential(s, k, GX, G0)
                  @ gamma_state for s in (0, 1)])
    return e[4], m


# name, (anion mass, cation mass) in u, (anion, cation) same-species springs
cases = [("A heavy cation", (30.0, 70.0), (0.1, 0.1)),
         ("B light cation", (70.0, 30.0), (0.1, 0.1)),
         ("C near-equal", (75.0, 70.0), (0.1, 0.1)),
         ("D stiff anions", (75.0, 70.0), (0.3, 0.1))]
elements_X = electron_elements(0.0)[1]
results = []
for name, masses, kappa in cases:
    block = force_matrix(XPOINT, kappa)[:, 2, :, 2]
    K = np.diag(block).real
    assert abs(block[0, 1]) < 1e-10            # no mixing of sublattices
    assert np.allclose(K, 4 * ALPHA + 4 * FAR + 8 * np.array(kappa))
    w, vec, M = longitudinal(XPOINT, masses, kappa)
    weight = abs(vec) ** 2
    assert np.allclose(weight.max(0), 1)
    S = strengths(XPOINT, masses, kappa, elements_X)
    allowed = int(np.argmax(S))
    assert S[1 - allowed] < 1e-10 * S[allowed]
    predicted = int(K[1] / masses[1] > K[0] / masses[0])
    assert allowed == predicted
    D_density = D[0, 1, 2] * np.sqrt(sum(masses) / masses[1])
    results.append((name, masses, K, w, S, allowed, D_density))
assert [r[5] for r in results] == [0, 1, 1, 0]

# ---------------- size of the effect of final states away from X -------------
small = []
for delta in (0.001, 0.002):
    S = strengths(np.array([0, 0, 1 - delta]), *cases[0][1:],
                  electron_elements(delta)[1])
    small.append(S[1] / S[0])
assert abs(small[1] / small[0] - 4) < 0.2      # quadratic onset

grid = np.linspace(0, 0.3, 31)
scan = [electron_elements(d) for d in grid]
energy = np.array([v[0] for v in scan])
lowest = int(np.argmin(energy))
boltz = np.exp(-(energy - energy[lowest]) / KT)
boltz[[0, -1]] *= 0.5
leaks = []
for (name, masses, kappa), res in zip(cases, results):
    S = np.array([strengths(np.array([0, 0, 1 - d]), masses, kappa, v[1])
                  for d, v in zip(grid, scan)])
    a = res[5]
    mean = boltz @ S / boltz.sum()
    leaks.append((S[1, 1 - a] / S[1, a], S[lowest, 1 - a] / S[lowest, a],
                  mean[1 - a] / mean[a]))

# ---------------- output -----------------------------------------------------
print(f"lattice constant {LATTICE:.2f} angstrom; temperature {TEMPERATURE:.0f} K")
print(f"springs alpha, beta, gamma: {ALPHA}, {BETA}, {FAR} eV/angstrom^2")
print(f"plane waves at Gamma, X: {len(G0)}, {len(GX)}")
print(f"direct gap at Gamma: {(e0[4]-e0[3])*HARTREE:.3f} eV")
print(f"lower X state above Gamma1: {(eX[4]-e0[4])*HARTREE:.3f} eV")
print(f"upper minus lower X state: {(eX[5]-eX[4])*HARTREE:.3f} eV")
print(f"S4, C2x characters, lower X: {chars[0,0]:+.3f}, {chars[0,1]:+.3f}")
print(f"S4, C2x characters, upper X: {chars[1,0]:+.3f}, {chars[1,1]:+.3f}")
print(f"S4 character of motion: anion {pattern[0]:+.0f}, cation {pattern[1]:+.0f}")
for s, atom in enumerate(("anion", "cation")):
    print(f"lower X state at {atom}: |psi| {sites[s,0]:.3f} (cell-normalized), "
          f"|dpsi/dz| {sites[s,1]:.3f} 1/angstrom")
for b, valley in enumerate(("lower X", "upper X")):
    print(f"coupling to {valley}: anion motion {D[b,0,2]:.3f}, "
          f"cation motion {D[b,1,2]:.3f} eV/angstrom")
print(f"largest transverse coupling: {D[:,:,:2].max():.1e} eV/angstrom")
print(f"cutoff shift of cation coupling: {shift_D:.4f} eV/angstrom")
print("X6-X6 couplings with spin, phonon X1, X3, X5: "
      + ", ".join(f"{n:.0f}" for n in spin_count))
for name, masses, K, w, S, a, Dd in results:
    print(f"{name}: masses cation {masses[1]:.0f}, anion {masses[0]:.0f} u; "
          f"K cation {K[1]:.2f}, anion {K[0]:.2f} eV/angstrom^2")
    print(f"  LA {w[0]*HARTREE:.4f} eV, LO {w[1]*HARTREE:.4f} eV; "
          f"allowed for lower X: {('LA','LO')[a]}")
    print(f"  occupation of allowed mode {occupation(w[a]):.3f}; "
          f"density-normalized coupling {Dd:.3f} eV/angstrom")
K_D = results[3][2]
print(f"case D: K_a/K_c {K_D[0]/K_D[1]:.4f}, M_a/M_c {75.0/70.0:.4f}")
print(f"forbidden/allowed, case A, delta 0.001: {small[0]:.3e}")
print(f"forbidden/allowed, case A, delta 0.002: {small[1]:.3e}")
print(f"valley minimum at delta {grid[lowest]:.2f} (2 pi/a), "
      f"{(energy[0]-energy[lowest])*HARTREE:.4f} eV below X")
print(f"forbidden/allowed at delta {grid[1]:.2f}, at minimum, thermal average:")
for (name, _, _), v in zip(cases, leaks):
    print(f"  {name}: {v[0]:.4f}, {v[1]:.4f}, {v[2]:.4f}")
print("all assertions hold")
```

Running it gives:

```
lattice constant 5.60 angstrom; temperature 300 K
springs alpha, beta, gamma: 3.0, 2.0, 0.05 eV/angstrom^2
plane waves at Gamma, X: 259, 254
direct gap at Gamma: 1.117 eV
lower X state above Gamma1: 0.534 eV
upper minus lower X state: 0.443 eV
S4, C2x characters, lower X: +1.000, +1.000
S4, C2x characters, upper X: -1.000, -1.000
S4 character of motion: anion -1, cation +1
lower X state at anion: |psi| 1.554 (cell-normalized), |dpsi/dz| 0.000 1/angstrom
lower X state at cation: |psi| 0.000 (cell-normalized), |dpsi/dz| 1.813 1/angstrom
coupling to lower X: anion motion 0.000, cation motion 0.938 eV/angstrom
coupling to upper X: anion motion 1.323, cation motion 0.000 eV/angstrom
largest transverse coupling: 2.0e-13 eV/angstrom
cutoff shift of cation coupling: 0.0010 eV/angstrom
X6-X6 couplings with spin, phonon X1, X3, X5: 1, 0, 1
A heavy cation: masses cation 70, anion 30 u; K cation 13.00, anion 13.00 eV/angstrom^2
  LA 0.0279 eV, LO 0.0426 eV; allowed for lower X: LA
  occupation of allowed mode 0.516; density-normalized coupling 1.121 eV/angstrom
B light cation: masses cation 30, anion 70 u; K cation 13.00, anion 13.00 eV/angstrom^2
  LA 0.0279 eV, LO 0.0426 eV; allowed for lower X: LO
  occupation of allowed mode 0.239; density-normalized coupling 1.712 eV/angstrom
C near-equal: masses cation 70, anion 75 u; K cation 13.00, anion 13.00 eV/angstrom^2
  LA 0.0269 eV, LO 0.0279 eV; allowed for lower X: LO
  occupation of allowed mode 0.516; density-normalized coupling 1.350 eV/angstrom
D stiff anions: masses cation 70, anion 75 u; K cation 13.00, anion 14.60 eV/angstrom^2
  LA 0.0279 eV, LO 0.0285 eV; allowed for lower X: LA
  occupation of allowed mode 0.516; density-normalized coupling 1.350 eV/angstrom
case D: K_a/K_c 1.1231, M_a/M_c 1.0714
forbidden/allowed, case A, delta 0.001: 2.670e-05
forbidden/allowed, case A, delta 0.002: 1.068e-04
valley minimum at delta 0.00 (2 pi/a), 0.0000 eV below X
forbidden/allowed at delta 0.01, at minimum, thermal average:
  A heavy cation: 0.0027, 0.0000, 0.1163
  B light cation: 0.0002, 0.0000, 0.0052
  C near-equal: 0.0261, 0.0000, 0.1279
  D stiff anions: 0.0862, 0.0000, 0.8069
all assertions hold
```
